**Fourth-order subband energies from an averaged mass matrix**

For linear elements of equal length $h$ in an infinite well of width $L$, averaging the consistent and lumped mass matrices changes the leading relative energy error from $\pm\theta^2/12$ to $-\theta^4/240$, where $\theta=n\pi h/L$ and $n$ numbers the level. The program assembles the matrices by quadrature and asserts that their diagonalized spectra agree with the dispersion formula for four mixtures of the two masses. It also asserts the series coefficients, the averaging of reciprocal energies, and the bound $\theta^4/160$ for every mode on a 40-element mesh. For a 5 nm film with mass 0.92, ten elements give third-level errors of +7.6, −7.2 and −0.34 percent for the consistent, lumped and averaged matrices. Further assertions show that a sinusoidally graded mesh, with shorter elements at the walls, returns the ground-level error to second order; this does not hold for every grading. In a tilted well, checked against Airy functions, a matched potential keeps fourth order and a lumped potential does not. The output also gives rough sizes for effects outside the flat hard-wall model, including oxide penetration and band bending. Its nonparabolicity shift only evaluates a one-parameter formula, which greatly overstates the effect along silicon's heavy axis.

## Program and output

```python
"""
Result under test: linear finite elements on a uniform mesh in an infinite well.
Relative energy errors are +theta^2/12 with the consistent mass matrix,
-theta^2/12 with the lumped one and -theta^4/240 with their average.
theta = k*h, k = n*pi/L, h = element length, L = well width, n = level number.
beta = share of the consistent matrix in the mass matrix.
Algebra is in atomic units; printed energies are in eV and lengths in nm.
Also tested: loss of fourth order on a sinusoidally graded mesh and the role
of a potential.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.linalg import eigh, solve
from scipy.optimize import brentq
from scipy.special import airy

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR_M = const.physical_constants["Bohr radius"][0]
BOHR = BOHR_M * 1e9
FIELD_AU = const.physical_constants["atomic unit of electric field"][0]

# Rough parameters of a thin (001) silicon film between oxide barriers
width_nm, mass, mass_transverse = 5.0, 0.92, 0.19
barrier_ev, mass_oxide = 3.1, 0.5
field_mv_cm, density_cm2, permittivity = 0.1, 1.0e12, 11.7
alpha_per_ev, layer_nm, temperature = 0.5, 0.136, 300.0
L = width_nm / BOHR


def assemble(nodes):
    """Stiffness, consistent and lumped mass from quadrature of hat functions."""
    size = len(nodes)
    stiff, cons = np.zeros((size, size)), np.zeros((size, size))
    points, weights = np.polynomial.legendre.leggauss(2)
    for e in range(size - 1):
        h = nodes[e + 1] - nodes[e]
        slope = np.array([-1.0, 1.0]) / h
        for p, w in zip(points, weights):
            t = 0.5 * (p + 1)
            hat = np.array([1 - t, t])
            part = slice(e, e + 2)
            stiff[part, part] += 0.5 * w * h * np.outer(slope, slope) / (2 * mass)
            cons[part, part] += 0.5 * w * h * np.outer(hat, hat)
    lump = np.diag(cons.sum(axis=1))     # row sums include the wall hats
    return [a[1:-1, 1:-1] for a in (stiff, cons, lump)]


def levels(stiff, mass_matrix):
    return eigh(stiff, mass_matrix, eigvals_only=True)


def three_spectra(N):
    K, Mc, Ml = assemble(np.linspace(0, L, N + 1))
    return [levels(K, M) for M in (Mc, Ml, 0.5 * (Mc + Ml))]


def exact(n):
    return (n * np.pi / L) ** 2 / (2 * mass)


# Dispersion relation against diagonalization, all modes and several mixtures
N = 40
h = L / N
n_all = np.arange(1, N)
theta = n_all * np.pi / N
s_all = 2 * (1 - np.cos(theta))
K, Mc, Ml = assemble(np.linspace(0, L, N + 1))
for share in (0.0, 0.3, 0.5, 1.0):
    numeric = levels(K, (1 - share) * Ml + share * Mc)
    formula = s_all / (2 * mass * h**2 * (1 - share * s_all / 6))
    assert np.allclose(numeric, formula, rtol=1e-9)

# Reciprocal averaging and the bound for every mode
Ec, El, Ea = three_spectra(N)
assert np.allclose(1 / Ea, 0.5 * (1 / Ec + 1 / El), rtol=1e-9)
deficit = 1 - Ea / exact(n_all)
assert np.all(deficit > 0) and np.all(deficit < theta**4 / 160)
assert np.all(Ec > exact(n_all)) and np.all(El < exact(n_all))

# Series coefficients, symbolic and then from the diagonalized spectra
x, beta = sp.symbols("x beta")
s_sym = sp.series(2 * (1 - sp.cos(x)), x, 0, 10).removeO()
ratio = sp.series(sp.expand(s_sym / x**2) / (1 - beta * s_sym / 6), x, 0, 6)
ratio = sp.expand(ratio.removeO())
c2, c4 = ratio.coeff(x, 2), ratio.coeff(x, 4)
assert sp.simplify(c2 - (2 * beta - 1) / 12) == 0
assert sp.simplify(c4.subs(beta, sp.Rational(1, 2)) + sp.Rational(1, 240)) == 0
for b in (0, 1):
    assert sp.simplify(c4.subs(beta, b) - sp.Rational(1, 360)) == 0
t1 = theta[0]
coef_c = (Ec[0] / exact(1) - 1) / t1**2
coef_l = (El[0] / exact(1) - 1) / t1**2
coef_a = (Ea[0] / exact(1) - 1) / t1**4
coef_mean = (0.5 * (Ec[0] + El[0]) / exact(1) - 1) / t1**4
assert abs(coef_c * 12 - 1) < 0.01 and abs(coef_l * 12 + 1) < 0.01
assert abs(coef_a * 240 + 1) < 0.01 and abs(coef_mean * 360 - 1) < 0.01

# Convergence of the third level
meshes = (10, 20, 40)
table = np.array([[E[2] / exact(3) - 1 for E in three_spectra(m)] for m in meshes])
orders = np.log2(np.abs(table[1] / table[2]))
assert np.all(np.abs(orders - np.array([2, 2, 4])) < 0.05)

# Smallest mesh with the third level within 0.1 percent
needed = [None, None, None]
for m in range(4, 120):
    for i, E in enumerate(three_spectra(m)):
        if needed[i] is None and abs(E[2] / exact(3) - 1) < 1e-3:
            needed[i] = m
    if None not in needed:
        break
assert None not in needed


# Graded mesh: elements shorter at the walls
def graded_error(m):
    xi = np.linspace(0, 1, m + 1)
    nodes = L * (xi - 0.5 * np.sin(2 * np.pi * xi) / (2 * np.pi))
    Kg, Mcg, Mlg = assemble(nodes)
    error = levels(Kg, 0.5 * (Mcg + Mlg))[0] / exact(1) - 1
    he, mid = np.diff(nodes), 0.5 * (nodes[1:] + nodes[:-1])
    k = np.pi / L
    return error, -k**2 / (6 * L) * np.sum(he**3 * np.cos(2 * k * mid))


graded = {m: graded_error(m) for m in (10, 100, 200)}
graded_order = np.log2(abs(graded[100][0] / graded[200][0]))
assert abs(graded[200][0] / graded[200][1] - 1) < 0.01
assert abs(graded_order - 2) < 0.05

# Tilted well: Airy-function reference, potential zero at midplane
F = field_mv_cm * 1e8 / FIELD_AU
airy_length = (2 * mass * F) ** (-1 / 3)


def wall_condition(E):
    a0, _, b0, _ = airy((-L / 2 - E / F) / airy_length)
    a1, _, b1, _ = airy((L / 2 - E / F) / airy_length)
    return a0 * b1 - a1 * b0


scan = np.linspace(-F * L / 2, 12 * exact(1), 600)
values = np.array([wall_condition(E) for E in scan])
cells = np.where(values[:-1] * values[1:] < 0)[0][:3]
tilted = np.array([brentq(wall_condition, scan[i], scan[i + 1], xtol=1e-15)
                   for i in cells])
assert len(tilted) == 3


def tilted_numeric(m):
    nodes = np.linspace(0, L, m + 1)
    Kt, Mct, Mlt = assemble(nodes)
    Ma = 0.5 * (Mct + Mlt)
    V = F * (nodes[1:-1] - L / 2)
    kinetic = solve(Ma, Kt)
    assert np.allclose(kinetic, kinetic.T, atol=1e-10 * np.abs(kinetic).max())
    E, vec = eigh(0.5 * (kinetic + kinetic.T) + np.diag(V))
    mixed = levels(Kt + Mlt @ np.diag(V), Ma)
    prob = vec[:, 0] ** 2
    predicted = mass * (L / m) ** 2 / 6 * np.sum(prob * V * (E[0] - V))
    return E[:3], mixed[0], predicted


worst = {m: np.max(np.abs(tilted_numeric(m)[0] - tilted)) for m in meshes}
tilt_order = np.log2(worst[20] / worst[40])
assert abs(tilt_order - 4) < 0.1
mixed_error = {}
for m in (10, 40, 80):
    _, mixed, predicted = tilted_numeric(m)
    mixed_error[m] = mixed - tilted[0]
assert abs(mixed_error[80] / predicted - 1) < 0.02
mixed_order = np.log2(abs(mixed_error[40] / mixed_error[80]))
assert abs(mixed_order - 2) < 0.05


# Effects left out by the flat hard-wall model
def finite_well(n):
    def match(y):
        k = 2 * y / L
        kappa = np.sqrt(2 * mass_oxide * (barrier_ev / HARTREE - k**2 / (2 * mass)))
        return k * np.sin(y) / mass - kappa * np.cos(y) / mass_oxide
    y = brentq(match, (n - 1) * np.pi / 2, n * np.pi / 2)
    return (2 * y / L) ** 2 / (2 * mass)


ev = HARTREE
E1, E3 = exact(1) * ev, exact(3) * ev
penetration = [finite_well(n) * ev - exact(n) * ev for n in (1, 3)]
assert all(p < 0 for p in penetration)
nonparabolic = (np.sqrt(1 + 4 * alpha_per_ev * E3) - 1) / (2 * alpha_per_ev) - E3
bending = (const.e * density_cm2 * 1e4 * width_nm * 1e-9
           / (8 * permittivity * const.epsilon_0))
thinner = E1 * ((width_nm / (width_nm - layer_nm)) ** 2 - 1)
kT = const.k * temperature / const.e
dos = 2 * mass_transverse / np.pi        # two valleys, two spins
thermal_density = dos * kT / HARTREE / (BOHR_M * 100) ** 2

print(f"film width: {width_nm:.1f} nm = {width_nm*10:.0f} angstrom")
print(f"longitudinal mass (rough): {mass:.2f} electron masses")
print(f"element length, 10 elements: {width_nm/10:.2f} nm")
ten = three_spectra(10)
for n in (1, 2, 3):
    print(f"level {n}: theta {n*np.pi/10:.4f} rad; exact {exact(n)*ev:.6f} eV")
    print(f"  consistent {ten[0][n-1]*ev:.6f}, lumped {ten[1][n-1]*ev:.6f}, "
          f"averaged {ten[2][n-1]*ev:.6f} eV")
print("level 3 relative errors: consistent, lumped, averaged")
for m, row in zip(meshes, table):
    print(f"  N={m}: {row[0]:+.3e}, {row[1]:+.3e}, {row[2]:+.3e}")
print("orders from N=20 to 40: " + ", ".join(f"{o:.3f}" for o in orders))
print(f"N=40 level 1 error/theta^2, consistent: {coef_c:+.6f}")
print(f"N=40 level 1 error/theta^2, lumped: {coef_l:+.6f}")
print(f"N=40 level 1 error/theta^4, averaged mass: {coef_a:+.6f}")
print(f"N=40 level 1 error/theta^4, mean energy: {coef_mean:+.6f}")
print(f"largest deficit/theta^4, all modes N=40: {np.max(deficit/theta**4):.6f}")
print(f"highest mode N=40, averaged/exact energy: {Ea[-1]/exact(N-1):.4f}")
print("elements for 0.1 percent in level 3 (cons., lumped, avg.): "
      + ", ".join(map(str, needed)))
print(f"graded mesh N=10, level 1 relative error: {graded[10][0]:+.3e}")
print(f"graded mesh N=200: error {graded[200][0]:+.4e}, "
      f"predicted {graded[200][1]:+.4e}")
print(f"graded mesh order, N=100 to 200: {graded_order:.3f}")
print(f"tilt field: {field_mv_cm:.2f} MV/cm; drop {F*L*ev:.4f} eV")
print("tilted levels from midplane: "
      + ", ".join(f"{E*ev:.6f}" for E in tilted) + " eV")
print(f"tilt shift of level 1: {tilted[0]*ev-E1:+.6f} eV")
print(f"tilt, matched potential, worst error N=10: {worst[10]*ev:.3e} eV")
print(f"tilt, matched potential, order N=20 to 40: {tilt_order:.3f}")
print(f"tilt, lumped potential, level 1 error N=10: {mixed_error[10]*ev:+.3e} eV")
print(f"tilt, lumped potential, N=80: error {mixed_error[80]*ev:+.4e} eV, "
      f"predicted {predicted*ev:+.4e} eV")
print(f"tilt, lumped potential, order N=40 to 80: {mixed_order:.3f}")
print(f"oxide barrier {barrier_ev:.1f} eV, oxide mass {mass_oxide:.1f} (rough)")
print(f"penetration shift: level 1 {penetration[0]:+.5f} eV, "
      f"level 3 {penetration[1]:+.5f} eV")
print(f"nonparabolicity {alpha_per_ev:.1f} per eV (far too strong for heavy axis): "
      f"level 3 shift {nonparabolic:+.5f} eV")
print(f"transverse mass {mass_transverse:.2f} (rough): "
      f"lowest hard-wall level {E1*mass/mass_transverse:.5f} eV")
print(f"one layer ({layer_nm:.3f} nm) thinner: level 1 shift {thinner:+.5f} eV")
print(f"sheet density {density_cm2:.1e} cm^-2; relative permittivity {permittivity}")
print(f"band bending for evenly spread charge: {bending:.5f} eV")
print(f"thermal energy at {temperature:.0f} K: {kT:.5f} eV")
print(f"density of states times kT, one subband: {thermal_density:.3e} cm^-2")
print(f"degeneracy ratio, all charge in one subband: {density_cm2/thermal_density:.3f}")
print("checks complete")
```

Printed output:

```
film width: 5.0 nm = 50 angstrom
longitudinal mass (rough): 0.92 electron masses
element length, 10 elements: 0.50 nm
level 1: theta 0.3142 rad; exact 0.016349 eV
  consistent 0.016484, lumped 0.016215, averaged 0.016348 eV
level 2: theta 0.6283 rad; exact 0.065397 eV
  consistent 0.067575, lumped 0.063273, averaged 0.065353 eV
level 3: theta 0.9425 rad; exact 0.147142 eV
  consistent 0.158322, lumped 0.136568, averaged 0.146643 eV
level 3 relative errors: consistent, lumped, averaged
  N=10: +7.598e-02, -7.186e-02, -3.396e-03
  N=20: +1.864e-02, -1.837e-02, -2.073e-04
  N=40: +4.635e-03, -4.618e-03, -1.287e-05
orders from N=20 to 40: 2.008, 1.992, 4.009
N=40 level 1 error/theta^2, consistent: +0.083350
N=40 level 1 error/theta^2, lumped: -0.083316
N=40 level 1 error/theta^4, averaged mass: -0.004168
N=40 level 1 error/theta^4, mean energy: +0.002777
largest deficit/theta^4, all modes N=40: 0.004580
highest mode N=40, averaged/exact energy: 0.6380
elements for 0.1 percent in level 3 (cons., lumped, avg.): 87, 87, 14
graded mesh N=10, level 1 relative error: +7.836e-03
graded mesh N=200: error +1.9925e-05, predicted +1.9926e-05
graded mesh order, N=100 to 200: 2.000
tilt field: 0.10 MV/cm; drop 0.0500 eV
tilted levels from midplane: 0.014722, 0.065862, 0.147435 eV
tilt shift of level 1: -0.001627 eV
tilt, matched potential, worst error N=10: 5.095e-04 eV
tilt, matched potential, order N=20 to 40: 4.009
tilt, lumped potential, level 1 error N=10: -6.890e-05 eV
tilt, lumped potential, N=80: error -1.0569e-06 eV, predicted -1.0566e-06 eV
tilt, lumped potential, order N=40 to 80: 2.001
oxide barrier 3.1 eV, oxide mass 0.5 (rough)
penetration shift: level 1 -0.00106 eV, level 3 -0.00967 eV
nonparabolicity 0.5 per eV (far too strong for heavy axis): level 3 shift -0.00948 eV
transverse mass 0.19 (rough): lowest hard-wall level 0.07916 eV
one layer (0.136 nm) thinner: level 1 shift +0.00093 eV
sheet density 1.0e+12 cm^-2; relative permittivity 11.7
band bending for evenly spread charge: 0.00967 eV
thermal energy at 300 K: 0.02585 eV
density of states times kT, one subband: 4.104e+12 cm^-2
degeneracy ratio, all charge in one subband: 0.244
checks complete
```
